**Dynamical-quadrupole limit of the electron-phonon vertex in a model diamond crystal**

For opposite displacements \(\pm\mathbf d\) of the two atoms, the macroscopic electron potential energy tends to \(V=(8\pi Q/\Omega\varepsilon)(d_x\hat q_y\hat q_z+d_y\hat q_z\hat q_x+d_z\hat q_x\hat q_y)\). Here \(Q\) is the dynamical quadrupole, \(\Omega\) the cell volume, \(\varepsilon\) the clamped-atom dielectric constant and \(\hat{\mathbf q}\) the phonon direction. The program solves a plane-wave Hartree crystal and takes \(Q\) and \(\varepsilon\) from field-free response along \([011]\). It asserts that these constants predict the fully screened potential in five directions, and that the band vertex equals this potential plus the band slope under a periodic frozen displacement. It also asserts that the response reproduces a rigid translation, and that the Born charge at least halves in size on the finer k mesh. The output shows a vertex on the Δ line that comes from the quadrupole alone, and one at L where the two parts interfere. \(Q\) and \(\varepsilon\) still change strongly between the two meshes, so the printed couplings indicate a size and are not converged values.

## Numerical check

```python
"""Dynamical-quadrupole limit of the electron-phonon vertex in a diamond crystal.

Result under test: for opposite displacements +d, -d of the two atoms,
  V(q->0) = 8 pi Q/(Omega eps) * (dx qy qz + dy qz qx + dz qx qy),
with unit vector q, cell volume Omega, dielectric constant eps and dynamical
quadrupole Q (second moment of the field-free charge induced per displacement).
The band vertex is V plus the band-energy slope under a periodic displacement.

Model: four-valent smooth ions, plane waves, self-consistent Hartree field.
The origin is a bond centre, so all Hamiltonian matrices are real.
Internal units are Hartree atomic units; V is an electron potential energy.
"""
import itertools
import numpy as np
from scipy import constants as sc

BOHR_NM = sc.physical_constants['Bohr radius'][0] * 1e9
HARTREE_EV = sc.physical_constants['Hartree energy in eV'][0]
SLOPE = HARTREE_EV / BOHR_NM            # Hartree/bohr to eV/nm

lattice_nm, phonon_ev, mass_u = 0.54, 0.060, 28.0
lattice = lattice_nm / BOHR_NM
unit = 2 * np.pi / lattice
volume = lattice**3 / 4
tau = np.ones(3) * lattice / 8          # atoms at +tau and -tau
ION_WIDTH, ION_CONST, ION_SQUARE = 0.4, -12.0, 12.5
SHELL_MAX = 19                         # plane waves with (G/unit)^2 <= this

# Reciprocal vectors, ordered so that reversing the list changes their sign.
g_int = np.array([g for g in itertools.product(range(-4, 5), repeat=3)
                  if len({x % 2 for x in g}) == 1
                  and sum(x * x for x in g) <= SHELL_MAX])
n_pw = len(g_int)
g_vec = g_int * unit
pairs = (g_int[:, None] - g_int[None]).reshape(-1, 3)
diff_int, index = np.unique(pairs, axis=0, return_inverse=True)
index = np.asarray(index).reshape(n_pw, n_pw)
diff_vec = diff_int * unit
n_diff = len(diff_vec)
zero = index[0, 0]
diag = np.arange(n_pw)


def ion(q2):
    """Fourier transform of the electron-ion potential energy."""
    return np.exp(-ION_WIDTH * q2) * (-16 * np.pi / q2 + ION_CONST
                                      + ION_SQUARE * q2)


def k_mesh(den):
    """Cubic-symmetric mesh of odd multiples of unit/den inside the zone."""
    odd = range(-den + 1, den, 2)
    pts = [k for k in itertools.product(odd, repeat=3)
           if sum(abs(x) for x in k) < 1.5 * den]
    assert len(pts) == den**3 // 2
    return np.array(pts) * unit / den


def bands(k, pot):
    h = np.repeat(pot[index][None], len(k), axis=0)
    h[:, diag, diag] += 0.5 * np.sum((k[:, None] + g_vec)**2, axis=-1)
    return np.linalg.eigh(h)


def flat(c):
    return c.transpose(1, 0, 2).reshape(n_pw, -1)


def ground_state(k, position, start=None, tol=1e-10):
    """Self-consistent total potential for atoms at +position and -position."""
    half = k[:len(k) // 2]              # inversion supplies the other half
    g2 = np.sum(diff_vec**2, axis=1)
    g2[zero] = 1.0
    bare = 2 * ion(g2) * np.cos(diff_vec @ position) / volume
    bare[zero] = 0.0
    coulomb = 4 * np.pi / g2
    coulomb[zero] = 0.0
    pot = 0.5 * bare if start is None else start.copy()
    for _ in range(80):
        occ = flat(bands(half, pot)[1][:, :, :4])
        dens = 2 * np.bincount(index.ravel(), (occ @ occ.T).ravel(),
                               minlength=n_diff) / (len(half) * volume)
        step = bare + coulomb * dens - pot
        pot = pot + 0.7 * step
        if np.max(np.abs(step)) < tol:
            return pot
    raise AssertionError('ground state not converged')


def make_response(k, pot, q):
    """Independent-electron density response at wave vector q."""
    e_plus, c_plus = bands(k + q / 2, pot)
    cond = c_plus[:, :, 4:]
    cond_t = cond.transpose(0, 2, 1)
    val = np.ascontiguousarray(c_plus[::-1, ::-1, :4])   # states at k - q/2
    gap = e_plus[::-1][:, None, :4] - e_plus[:, 4:, None]
    val_flat = flat(val)

    def chi(dv):
        amp = (cond_t @ (dv[index] @ val)) / gap
        dens = flat(cond @ amp) @ val_flat.T
        return 4 * np.bincount(index.ravel(), dens.ravel(),
                               minlength=n_diff) / (len(k) * volume)
    return chi


def screen(chi, ext, coulomb):
    """Solve dv = ext + coulomb*chi(dv) by conjugate gradients."""
    root = np.sqrt(coulomb)
    r = root * chi(ext)
    y, p, rr = np.zeros(n_diff), r.copy(), r @ r
    goal = 1e-20 * rr
    for _ in range(150):
        ap = p - root * chi(root * p)
        alpha = rr / (p @ ap)
        y += alpha * p
        r = r - alpha * ap
        new = r @ r
        if new < goal:
            return ext + root * y
        p, rr = r + new / rr * p, new
    raise AssertionError('linear response not converged')


def kernels(q):
    full = 4 * np.pi / np.sum((diff_vec + q)**2, axis=1)
    field_free = full.copy()
    field_free[zero] = 0.0
    return full, field_free


def opposite_push(q, d):
    """Bare perturbation for displacements +d and -d."""
    qg = diff_vec + q
    return (-2 * np.sin(diff_vec @ tau) * (qg @ d)
            * ion(np.sum(qg**2, axis=1)) / volume)


def common_push(q, d):
    """Bare perturbation/i for equal displacements, macroscopic field removed."""
    qg = diff_vec + q
    q2 = np.sum(qg**2, axis=1)
    form = ion(q2)
    form[zero] += 16 * np.pi / q2[zero]
    return -2 * np.cos(diff_vec @ tau) * (qg @ d) * form / volume


def direction(v):
    return np.array(v, float) / np.linalg.norm(v)


def shape(n):
    return np.array([n[1] * n[2], n[2] * n[0], n[0] * n[1]])


def field_free_constants(k, pot, q_len):
    """eps, Q and Born charge Z from field-free response along [011]."""
    n = direction((0, 1, 1))
    q = q_len * n
    chi = make_response(k, pot, q)
    free = kernels(q)[1]
    probe = np.zeros(n_diff)
    probe[zero] = 1.0
    eps = 1 - 4 * np.pi / q_len**2 * chi(screen(chi, probe, free))[zero]
    x = np.array([1.0, 0.0, 0.0])
    dens = chi(screen(chi, opposite_push(q, x), free))[zero]
    quad = dens * volume / (2 * q_len**2 * shape(n)[0])
    dv = screen(chi, common_push(q, n), free)
    born = (8 + chi(dv)[zero] * volume / q_len) / 2
    rigid = -(diff_vec @ n) * pot        # exact field of a rigid translation
    error = np.max(np.abs(dv - rigid)) / np.max(np.abs(rigid))
    return eps, quad, born, error


def full_potential(k, pot, q, d):
    chi = make_response(k, pot, q)
    return screen(chi, opposite_push(q, d), kernels(q)[0])


def band_vertex(pot, k0, q, dv):
    c = bands(np.array([k0 + q / 2, k0 - q / 2]), pot)[1][:, :, 4]
    return np.sign(c[0] @ c[1]) * (c[0] @ dv[index] @ c[1])


q_small = 0.005 * unit
d111 = direction((1, 1, 1))
coarse, dense = k_mesh(4), k_mesh(8)

# Coarse mesh: constants from one direction, then predictions for others.
pot_c = ground_state(coarse, tau)
eps_c, quad_c, born_c, rigid_c = field_free_constants(coarse, pot_c, q_small)
assert rigid_c < 0.02                   # remaining error is of order q
v0_c = 8 * np.pi * quad_c / (volume * eps_c)
assert abs(quad_c) > 0.1

# Periodic frozen displacements give the short-range band vertex.
points = {'L': np.array([0.5, 0.5, 0.5]) * unit,
          'Delta': np.array([0.8, 0.0, 0.0]) * unit}
shift = 0.01
pot_up = ground_state(coarse, tau + shift * d111, pot_c)
pot_dn = ground_state(coarse, tau - shift * d111, pot_c)
frozen = {name: (bands(k0[None], pot_up)[0][0, 4]
                 - bands(k0[None], pot_dn)[0][0, 4]) / (2 * shift)
          for name, k0 in points.items()}
assert abs(frozen['Delta']) < 0.01 * abs(v0_c)
assert abs(frozen['L']) > 0.05 * abs(v0_c)

table = []
for miller in ((1, 0, 0), (1, 1, 0), (1, -1, 0), (1, 1, 1), (1, 2, 3)):
    n = direction(miller)
    dv = full_potential(coarse, pot_c, q_small * n, d111)
    predicted = v0_c * (shape(n) @ d111)
    assert abs(dv[zero] - predicted) < 3e-3 * abs(v0_c)
    total = {}
    for name, k0 in points.items():
        total[name] = band_vertex(pot_c, k0, q_small * n, dv)
        assert abs(total[name] - frozen[name] - predicted) < 1e-2 * abs(v0_c)
    table.append((miller, dv[zero], predicted, total['L'], total['Delta']))

# Size of the finite-q correction at phonon emission.
omega = phonon_ev / HARTREE_EV
limit_111 = v0_c * (shape(d111) @ d111)
masses = (0.2, 0.9)
emission = []
for mass in masses:
    q_em = np.sqrt(2 * mass * omega)
    v_em = full_potential(coarse, pot_c, q_em * d111, d111)[zero]
    emission.append((mass, q_em, v_em / limit_111))

# Dense mesh: values for the worked example.
pot_d = ground_state(dense, tau, pot_c, tol=1e-7)
eps, quad, born, rigid_d = field_free_constants(dense, pot_d, q_small)
assert rigid_d < 0.02
assert abs(born) < 0.5 * abs(born_c)    # vanishes as the mesh is refined
v0 = 8 * np.pi * quad / (volume * eps)
direct_111 = full_potential(dense, pot_d, q_small * d111, d111)[zero]
assert abs(direct_111 - v0 * (shape(d111) @ d111)) < 3e-3 * abs(v0)

line = np.array([[x, 0, 0] for x in np.linspace(0, 1, 21)]) * unit
e_line = bands(line, pot_d)[0]
indirect_gap = e_line[:, 4].min() - e_line[0, 3]
e_mesh = bands(dense[:len(dense) // 2], pot_d)[0]
direct_gap = min((e_mesh[:, 4] - e_mesh[:, 3]).min(),
                 (e_line[:, 4] - e_line[:, 3]).min())
e_l = bands(points['L'][None], pot_d)[0][0]
assert indirect_gap > 0 and e_l[4] > e_line[0, 3]
assert e_mesh[:, 4].min() > e_mesh[:, 3].max()

mass_e = mass_u * sc.atomic_mass / sc.m_e
amplitude = np.sqrt(1 / (2 * mass_e * omega)) / np.sqrt(2)

# Carrier screening, degeneracy and phonon occupation at room temperature.
temperature, carriers_cm3 = 300.0, 1e16
kt = sc.k * temperature / sc.e / HARTREE_EV
carriers = carriers_cm3 * (BOHR_NM * 1e-7)**3
k_debye = np.sqrt(4 * np.pi * carriers / (eps * kt))
dos_mass = (masses[1] * masses[0]**2)**(1 / 3)
n_band = 6 * 2 * (dos_mass * kt / (2 * np.pi))**1.5
occupation = 1 / np.expm1(omega / kt)
q_light = emission[0][1]
carrier_factor = q_light**2 / (q_light**2 + k_debye**2)

print(f'lattice constant {lattice_nm:.2f} nm; cell {volume*BOHR_NM**3:.5f} nm^3')
print(f'phonon energy {phonon_ev*1e3:.0f} meV; atomic mass {mass_u:.0f} u')
print(f'ion parameters {ION_WIDTH}, {ION_CONST}, {ION_SQUARE} (atomic units)')
print(f'plane waves {n_pw}; k points coarse {len(coarse)}, dense {len(dense)}')
print(f'small test q {q_small/BOHR_NM:.4f} 1/nm')
print(f'gap, Gamma to Delta line {indirect_gap*HARTREE_EV:.2f} eV')
print(f'smallest direct gap {direct_gap*HARTREE_EV:.2f} eV')
print('COARSE MESH, d along [111], all potentials in eV/nm')
print(f'eps {eps_c:.3f}; Q {quad_c*BOHR_NM:.4f} e nm; Born charge {born_c:.4f} e')
print(f'rigid-translation field error {rigid_c:.1e} (relative)')
print(f"frozen slope: L {frozen['L']*SLOPE:.3f}, Delta {frozen['Delta']*SLOPE:.4f}")
print('q direction: V direct, V formula, vertex L, vertex Delta')
for miller, *values in table:
    print(f'{miller}: ' + ', '.join(f'{v*SLOPE:.3f}' for v in values))
print('DENSE MESH, values for the example')
print(f'dielectric constant {eps:.3f}')
print(f'Born charge {born:.4f} e (zero in the full limit)')
print(f'quadrupole Q {quad*BOHR_NM:.4f} e nm = {quad:.3f} e bohr')
print(f'prefactor 8 pi Q/(Omega eps) {v0*SLOPE:.3f} eV/nm')
print(f'V along [111], d along [111], direct {direct_111*SLOPE:.3f} eV/nm')
print(f'V along [111], formula {v0*(shape(d111)@d111)*SLOPE:.3f} eV/nm')
print(f'zero-point displacement of each atom {amplitude*BOHR_NM:.5f} nm')
print('quadrupole coupling summed over three modes (root of sum of squares)')
for miller in ((1, 0, 0), (1, 1, 0), (1, 1, 1)):
    n = direction(miller)
    s = shape(n)
    scale = abs(v0) * amplitude * HARTREE_EV * 1e3
    print(f'{miller}: total {scale*np.linalg.norm(s):.2f} meV, '
          f'longitudinal {scale*abs(s@n):.2f} meV')
print('NEGLECTED EFFECTS')
for mass, q_em, ratio in emission:
    print(f'mass {mass}: emission q {q_em/BOHR_NM:.3f} 1/nm, V/V(0) {ratio:.4f}')
print(f'carriers {carriers_cm3:.0e} cm^-3 at {temperature:.0f} K')
print(f'Debye wave vector {k_debye/BOHR_NM:.4f} 1/nm')
print(f'static carrier factor at light-mass q {carrier_factor:.4f}')
print(f'carrier density / band density {carriers/n_band:.1e}')
print(f'phonon occupation {occupation:.3f}')
print(f'(phonon energy/direct gap)^2 {(omega/direct_gap)**2:.1e}')
print(f'Q coarse/dense {quad_c/quad:.3f}; V coarse/dense {v0_c/v0:.3f}')
print('verified')
```

It prints:

```
lattice constant 0.54 nm; cell 0.03937 nm^3
phonon energy 60 meV; atomic mass 28 u
ion parameters 0.4, -12.0, 12.5 (atomic units)
plane waves 89; k points coarse 32, dense 256
small test q 0.0582 1/nm
gap, Gamma to Delta line 0.29 eV
smallest direct gap 2.54 eV
COARSE MESH, d along [111], all potentials in eV/nm
eps 27.395; Q -2.0602 e nm; Born charge -1.3761 e
rigid-translation field error 8.5e-03 (relative)
frozen slope: L -30.234, Delta 0.0155
q direction: V direct, V formula, vertex L, vertex Delta
(1, 0, 0): 0.000, -0.000, -30.229, 0.000
(1, 1, 0): -19.958, -19.958, -50.189, -19.958
(1, -1, 0): 19.958, 19.958, -10.272, 19.958
(1, 1, 1): -39.923, -39.916, -70.158, -39.931
(1, 2, 3): -31.366, -31.363, -61.599, -31.376
DENSE MESH, values for the example
dielectric constant 14.877
Born charge -0.1060 e (zero in the full limit)
quadrupole Q -0.9933 e nm = -18.770 e bohr
prefactor 8 pi Q/(Omega eps) -61.380 eV/nm
V along [111], d along [111], direct -35.443 eV/nm
V along [111], formula -35.438 eV/nm
zero-point displacement of each atom 0.00249 nm
quadrupole coupling summed over three modes (root of sum of squares)
(1, 0, 0): total 0.00 meV, longitudinal 0.00 meV
(1, 1, 0): total 76.54 meV, longitudinal 0.00 meV
(1, 1, 1): total 88.38 meV, longitudinal 88.38 meV
NEGLECTED EFFECTS
mass 0.2: emission q 0.561 1/nm, V/V(0) 0.9942
mass 0.9: emission q 1.191 1/nm, V/V(0) 0.9745
carriers 1e+16 cm^-3 at 300 K
Debye wave vector 0.0217 1/nm
static carrier factor at light-mass q 0.9985
carrier density / band density 3.5e-04
phonon occupation 0.109
(phonon energy/direct gap)^2 5.6e-04
Q coarse/dense 2.074; V coarse/dense 1.126
verified
```
